# Nucleation barrier slope and critical size in amorphous-silicon annealing: a numerical check

```python
# Result under test: for a nucleus with work of formation
#   W = -n*g + sigma*A   (n atoms, interface area A)
# the barrier W_top = max over size obeys dW_top/dg = -n_top
# when sigma and the atomic volume stay fixed as g is changed.
# g: driving energy per atom (eV), sigma: interface energy (eV/nm^2),
# v: atomic volume (nm^3), r: radius (nm), T: temperature (K).
# Example: amorphous silicon near 600 C, rough typical parameters.
import numpy as np
from scipy.optimize import minimize_scalar
from scipy.constants import e as charge, k as boltzmann

g0, sigma0, v, T = 0.10, 1.5, 0.020, 873.0
kT = boltzmann * T / charge


def barrier_top(g, sigma=sigma0, shape="sphere", delta=0.0):
    """Locate the maximum of W numerically; return W, n, area, r.
    For a cube r is half the edge. delta is a curvature length:
    the interface energy of a sphere is sigma*(1 - 2*delta/r)."""
    vol_c, area_c = {"sphere": (4*np.pi/3, 4*np.pi),
                     "cube": (8.0, 24.0)}[shape]

    def work(r):
        return (-g*vol_c*r**3/v
                + sigma*area_c*(r**2 - 2*delta*r))

    found = minimize_scalar(lambda r: -work(r), bounds=(0.2, 2.0),
                            method="bounded", options={"xatol": 1e-10})
    r = found.x
    return work(r), vol_c*r**3/v, area_c*r**2, r


def slope(function, x, h=1e-4):
    return (function(x + h) - function(x - h)) / (2*h)


def close(x, y, rel):
    return abs(x - y) <= rel*abs(y)


# Identity and closed forms at several driving energies
table = []
for g in (0.08, 0.10, 0.12):
    W, n, area, r = barrier_top(g)
    dW = slope(lambda x: barrier_top(x)[0], g)
    assert close(dW, -n, 2e-5)
    assert close(r, 2*sigma0*v/g, 1e-6)
    assert close(n, 32*np.pi*sigma0**3*v**2/(3*g**3), 1e-6)
    assert close(W, 16*np.pi*sigma0**3*v**2/(3*g**2), 1e-9)
    assert close(W, n*g/2, 1e-6)
    table.append((g, r, n, W, dW))
W0, n0, area0, r0 = barrier_top(g0)
dn_dg = slope(lambda x: barrier_top(x)[1], g0)
assert close(dn_dg, -3*n0/g0, 1e-3)

# Integrated form: barrier difference equals the integral of n_top
nodes, weights = np.polynomial.legendre.leggauss(12)
g_nodes = 0.10 + 0.02*nodes
integral = 0.02*sum(w*barrier_top(x)[1]
                    for w, x in zip(weights, g_nodes))
difference = barrier_top(0.08)[0] - barrier_top(0.12)[0]
assert close(integral, difference, 1e-6)

# Work as a function of atom number; curvature and thermal width
a = (36*np.pi)**(1/3)*sigma0*v**(2/3)


def work_n(n, g):
    return -g*n + a*n**(2/3)


step = 0.1
curvature = (work_n(n0 + step, g0) - 2*work_n(n0, g0)
             + work_n(n0 - step, g0))/step**2
assert close(curvature, -g0/(3*n0), 1e-4)
width = np.sqrt(kT/-curvature)

# Whole-atom sizes
integers = np.arange(1.0, 401.0)
n_integer = integers[np.argmax(work_n(integers, g0))]
slope_integer = slope(lambda x: np.max(work_n(integers, x)), g0, 1e-5)
assert close(slope_integer, -n_integer, 1e-7)
assert abs(n_integer - n0) < 1


# Steady nucleation rate from the chain of one-atom gains and losses.
# Size 0 is an amorphous site with fixed population; clusters that
# reach the largest size are removed. Rates obey detailed balance.
def steady_rate(g, largest=400):
    n = np.arange(largest + 1.0)
    W = work_n(n, g)
    sites = np.maximum(n[:-1], 1.0)**(2/3)
    rise = np.diff(W)
    gain = sites*np.exp(-rise/(2*kT))
    loss = sites*np.exp(rise/(2*kT))
    population = 0.0
    for i in range(largest - 1, -1, -1):  # unit flux through each link
        population = (1.0 + loss[i]*population)/gain[i]
    return 1.0/population


rate_slope = kT*slope(lambda x: np.log(steady_rate(x)), g0)
assert abs(rate_slope - n0) < 0.3  # finite kT/W and whole-atom steps


# Planar regrowth front with the same jump rule
def front_speed(g):
    return np.exp(g/(2*kT)) - np.exp(-g/(2*kT))


front_slope = kT*slope(lambda x: np.log(front_speed(x)), g0)
assert close(front_slope, 0.5/np.tanh(g0/(2*kT)), 1e-5)

# Small loss of driving energy
drop = 0.005
W_low = barrier_top(g0 - drop)[0]
rise_exact, rise_linear = W_low - W0, n0*drop
rise_second = rise_linear + 1.5*n0*drop**2/g0
assert close(rise_second, rise_exact, 0.01)
rate_ratio = steady_rate(g0 - drop)/steady_rate(g0)
rate_estimate = np.exp(-rise_exact/kT)
assert close(rate_ratio, rate_estimate, 0.02)
speed_ratio = front_speed(g0 - drop)/front_speed(g0)

# Other shape and size-dependent interface energy: identity survives
W_cube, n_cube = barrier_top(g0, shape="cube")[:2]
slope_cube = slope(lambda x: barrier_top(x, shape="cube")[0], g0)
assert close(slope_cube, -n_cube, 2e-5)
assert close(W_cube/W0, 6/np.pi, 1e-7)
delta = 0.05
W_curv, n_curv = barrier_top(g0, delta=delta)[:2]
slope_curv = slope(lambda x: barrier_top(x, delta=delta)[0], g0)
assert close(slope_curv, -n_curv, 2e-5)

# Interface energy that changes with g: an extra term appears
b = 0.1


def sigma_of_g(g):
    return sigma0*(1 + b*(g/g0 - 1))


slope_linked = slope(lambda x: barrier_top(x, sigma_of_g(x))[0], g0)
extra = area0*slope(sigma_of_g, g0)
assert close(slope_linked, -n0 + extra, 2e-5)
assert abs(slope_linked + n0) > 0.05*n0

# Upper bound on elastic misfit energy when the matrix is free of
# stress beforehand: nucleus in a rigid matrix
bulk_GPa, misfit = 100.0, 0.02
bulk = bulk_GPa*1e9*1e-27/charge  # eV/nm^3
strain_energy = 0.5*bulk*misfit**2*v
W_strain, n_strain = barrier_top(g0 - strain_energy)[:2]
slope_strain = slope(lambda x: barrier_top(x - strain_energy)[0], g0)
assert close(slope_strain, -n_strain, 2e-5)

print(f"driving energy g = {g0:.3f} eV per atom")
print(f"interface energy = {sigma0:.2f} eV/nm^2")
print(f"interface energy = {sigma0*charge*1e18:.3f} J/m^2")
print(f"atomic volume = {v:.3f} nm^3")
print(f"temperature = {T:.0f} K, kT = {kT:.5f} eV")
print("g (eV), r* (nm), n* (atoms), W* (eV), dW*/dg (atoms):")
for row in table:
    print("  %.2f  %.4f  %.3f  %.4f  %.3f" % row)
print(f"critical area = {area0:.3f} nm^2")
print(f"main barrier = {W0:.4f} eV = {W0*charge:.3e} J")
print(f"W*/kT = {W0/kT:.2f}")
print(f"dn*/dg = {dn_dg:.0f} atoms per eV")
print(f"integral of n*, g 0.08 to 0.12 eV = {integral:.4f} eV")
print(f"barrier difference, same range = {difference:.4f} eV")
print(f"curvature at top = {curvature:.3e} eV per atom^2")
print(f"thermal width sqrt(kT/|W''|) = {width:.1f} atoms")
print(f"whole-atom critical size = {n_integer:.0f} atoms")
print(f"whole-atom barrier slope = {slope_integer:.3f} atoms")
print(f"chain: kT dlnJ/dg = {rate_slope:.3f} atoms")
print(f"front: kT dln(speed)/dg = {front_slope:.3f} atoms")
print(f"loss of driving energy = {drop:.3f} eV")
print(f"barrier after loss = {W_low:.4f} eV")
print(f"barrier rise, exact = {rise_exact:.4f} eV")
print(f"barrier rise, linear = {rise_linear:.4f} eV")
print(f"barrier rise, second order = {rise_second:.4f} eV")
print(f"nucleation rate ratio, chain = {rate_ratio:.4f}")
print(f"exp(-barrier rise/kT) = {rate_estimate:.4f}")
print(f"regrowth speed ratio = {speed_ratio:.4f}")
print(f"cube: W* = {W_cube:.3f} eV, n* = {n_cube:.2f} atoms")
print(f"cube: dW*/dg = {slope_cube:.2f} atoms")
print(f"cube/sphere barrier ratio = {W_cube/W0:.3f}")
print(f"curvature length = {delta:.2f} nm")
print(f"curved: W* = {W_curv:.3f} eV, n* = {n_curv:.2f} atoms")
print(f"curved: dW*/dg = {slope_curv:.2f} atoms")
print(f"sigma linked to g: dln(sigma)/dln(g) = {b:.2f}")
print(f"linked: extra term = {extra:.2f} atoms")
print(f"linked: dW*/dg = {slope_linked:.2f} atoms")
print(f"bulk modulus = {bulk_GPa:.0f} GPa, misfit = {misfit:.2f}")
print(f"misfit energy bound = {strain_energy:.5f} eV per atom")
print(f"strained: W* = {W_strain:.3f} eV, n* = {n_strain:.2f} atoms")
print(f"strained: dW*/dg = {slope_strain:.2f} atoms")
print("success")
```

Output:

```
driving energy g = 0.100 eV per atom
interface energy = 1.50 eV/nm^2
interface energy = 0.240 J/m^2
atomic volume = 0.020 nm^3
temperature = 873 K, kT = 0.07523 eV
g (eV), r* (nm), n* (atoms), W* (eV), dW*/dg (atoms):
  0.08  0.7500  88.357  3.5343  -88.358
  0.10  0.6000  45.239  2.2619  -45.239
  0.12  0.5000  26.180  1.5708  -26.180
critical area = 4.524 nm^2
main barrier = 2.2619 eV = 3.624e-19 J
W*/kT = 30.07
dn*/dg = -1357 atoms per eV
integral of n*, g 0.08 to 0.12 eV = 1.9635 eV
barrier difference, same range = 1.9635 eV
curvature at top = -7.368e-04 eV per atom^2
thermal width sqrt(kT/|W''|) = 10.1 atoms
whole-atom critical size = 45 atoms
whole-atom barrier slope = -45.000 atoms
chain: kT dlnJ/dg = 45.217 atoms
front: kT dln(speed)/dg = 0.860 atoms
loss of driving energy = 0.005 eV
barrier after loss = 2.5063 eV
barrier rise, exact = 0.2444 eV
barrier rise, linear = 0.2262 eV
barrier rise, second order = 0.2432 eV
nucleation rate ratio, chain = 0.0389
exp(-barrier rise/kT) = 0.0388
regrowth speed ratio = 0.9434
cube: W* = 4.320 eV, n* = 86.40 atoms
cube: dW*/dg = -86.40 atoms
cube/sphere barrier ratio = 1.910
curvature length = 0.05 nm
curved: W* = 1.181 eV, n* = 33.89 atoms
curved: dW*/dg = -33.89 atoms
sigma linked to g: dln(sigma)/dln(g) = 0.10
linked: extra term = 6.79 atoms
linked: dW*/dg = -38.45 atoms
bulk modulus = 100 GPa, misfit = 0.02
misfit energy bound = 0.00250 eV per atom
strained: W* = 2.379 eV, n* = 48.80 atoms
strained: dW*/dg = -48.80 atoms
success
```
